# An Upper Bound on Electronic Localisation from the Optical Gap, part 2

How far does the optical gap $E_g$ of an insulator limit the localisation length $\xi$ of its electrons? For finite systems $\xi^2\le\hbar^2/(2mE_g)$ has been proved; the task now is to prove it for crystals. The algebra uses atomic units, and $\hbar^2/2m=3.8100$ eV Å$^2$.

Along one axis, $X$ and $P$ are the summed position and momentum of $N$ electrons. The nuclei are clamped, and the potential and repulsion $W$ depend on positions only. In a finite system $\xi^2=(\langle X^2\rangle-\langle X\rangle^2)/N$, and the double commutator $[X,[H,X]]=N$ fixes the total strength. With $\Delta_n=E_n-E_0$, the normalised strengths $f_n$ sum to one and weight the averages $\langle\cdot\rangle_f$. With $\alpha$ the static polarisability per electron, the chain of Section 11 is

$$
\frac{E_g\alpha}{2}\le\xi^2\le\frac{\sqrt\alpha}{2}\le\frac1{2E_g}.
$$

If a fraction $w$ of the strength lies at or above $E_d$ and the rest at or above $E_1>E_d$,

$$
\xi^2\le\frac12\left[\frac{w}{E_d}+\frac{1-w}{E_1}\right].
\tag{11}
$$

A periodic sample of length $L$ has a twist $\kappa$:

$$
H(\kappa)=\sum_i\frac{(\mathbf p_i+\kappa\hat{\mathbf x})^2}{2}+W .
\tag{13}
$$

Its periodic ground state $\Phi_\kappa$, with energy $E_0(\kappa)$, is assumed non-degenerate for every $\kappa$, with phase chosen so that $\langle\Phi_\kappa|\partial_\kappa\Phi_\kappa\rangle=0$. Primes denote $\kappa$-derivatives, $\Pi=\partial H/\partial\kappa=P+N\kappa$, and a bar averages over one twist period $2\pi/L$. Then

$$
\langle n|\partial_\kappa\Phi\rangle=-\frac{P_{n0}}{\Delta_n}.
\tag{14}
$$

$$
E_0''=N+2\,\mathrm{Re}\langle\Phi|\Pi|\partial_\kappa\Phi\rangle
=N-2\sum_{n>0}\frac{|P_{n0}|^2}{\Delta_n}.
\tag{15}
$$

$$
\overline{\sum_{n>0}\frac{2|P_{n0}|^2}{\Delta_n}}=N .
\tag{16}
$$

The closing numerical output also lists earlier finite-system checks: two electrons with softened repulsion in a parabolic or a double well, where a "dark" excitation has no dipole strength, and one electron in the parabolic well under a scissors shift, a rigid, non-local raising of all excited energies for which the bound fails.

### 14. Localisation length and bound

The distance between neighbouring ground states takes the place of the variance. For a small change $\delta$ of the twist, the part of $\Phi_{\kappa+\delta}$ orthogonal to $\Phi_\kappa$ has squared norm $\delta^2\sum_{n>0}|\langle n|\partial_\kappa\Phi\rangle|^2$. With (14),

$$
1-|\langle\Phi_\kappa|\Phi_{\kappa+\delta}\rangle|^2=\delta^2g(\kappa),\qquad
g=\sum_{n>0}\frac{|P_{n0}|^2}{\Delta_n^2},
$$

to leading order in $\delta$. Define $\xi^2=\bar g/N$.

This agrees with the earlier definition. If the electrons form a bound cluster that does not reach the ends of the sample, then $\Phi_\kappa=e^{-i\kappa X}\Phi_0$ solves (13), and

$$
|\langle e^{-i\delta X}\rangle|^2=1-\delta^2\left(\langle X^2\rangle-\langle X\rangle^2\right)+\dots
$$

so that $g$ is the variance of $X$.

Let $E_g$ be the lowest $\Delta_n$ with $P_{n0}\ne0$, taken over all twists. One factor $1/\Delta_n$ in $g$ is at most $1/E_g$, therefore

$$
N\xi^2=\overline{\sum_{n>0}\frac{|P_{n0}|^2}{\Delta_n^2}}
\le\frac1{E_g}\,\overline{\sum_{n>0}\frac{|P_{n0}|^2}{\Delta_n}}=\frac{N}{2E_g}.
$$

This proves the bound for the periodic sample. For a bulk material, $E_g$ is the threshold of dipole-allowed vertical absorption at clamped nuclei, at large $L$ and with no macroscopic electric field. A measured onset that includes phonon-assisted or tail absorption lies lower; using it keeps the limits valid but makes them weaker. A slab in vacuum carries surface charges when polarised along its normal. For that direction its spectrum and variance both differ from the bulk ones, and the two sets must not be mixed.

A ring of length 2.0 Å with two electrons shows the role of the average. The potential is $28\cos(2\pi x/L)$ eV and the interaction $8\cos[2\pi(x_1-x_2)/L]$ eV. At zero twist the strength per electron is 0.4716; the missing part is $E_0''/N$ by (15). Averaged over 24 twists it is 1.000000. The overlaps give $\xi^2=0.1272$ Å$^2$, below the bound $3.8100/24.383=0.1563$ Å$^2$.

### 15. Filled bands

For independent electrons in filled bands, the excitations go from an occupied state $v$ to an empty state $c$ at the same wave vector $k$, and averaging over twists fills in the $k$ axis. Let $S$ be the matrix of overlaps between occupied periodic Bloch functions at $k$ and at $k+b$. What $S$ loses is the part that leaks into empty states, so to order $b^2$

$$
|\det S|^2=1-b^2\sum_{vc}\frac{|p_{cv}|^2}{(\varepsilon_c-\varepsilon_v)^2}.
$$

With $M$ electrons of one spin, $\xi^2$ is therefore the small-$b$ limit of $-\sum_k\ln|\det S_k|^2/(Mb^2)$. The other spin doubles both numerator and count.

Take a one-dimensional crystal of period $a=2.5$ Å with potential $7.0\cos(2\pi x/a)+6.0\sin(4\pi x/a)$ eV and 200 values of $k$. One filled band gives a gap of 7.005 eV, $\xi^2=0.4255$ Å$^2$ and a bound of 0.5439 Å$^2$. Two filled bands give 5.866 eV, 0.5028 Å$^2$ (0.5029 Å$^2$ in the limit of a dense mesh) and 0.6495 Å$^2$. In both cases $\xi^2$ from the overlaps agreed with the velocity spectrum to within one part in a thousand.

The second case also warns against counting the upper band alone. Equation (15) with $N=1$ holds for any isolated band, so its strength to all other bands averages to one. Transitions to a lower band enter with a negative energy difference and count negatively. The strength to the empty bands must then exceed one. Here it is 1.9514 per electron, and the lower band keeps $2-1.9514=0.0486$. For the upper band alone, the part of $\xi^2$ that comes from the empty bands is therefore limited only by 1.9514 times the gap bound, and leakage into the lower band adds to its spread. The theorem is safe when all electrons are counted.

### 16. The electronic dielectric constant

A slowly varying force $F(t)$ on each electron makes the twist grow as $\dot\kappa=F$. Let $c_n$ be the small amplitude of state $n$ added to $\Phi_\kappa$. The time-dependent equation, to first order in $F$ and its derivative, reads

$$
\Delta_nc_n=iF\langle n|\partial_\kappa\Phi\rangle+i\dot c_n .
$$

Solving by iteration,

$$
c_n=\frac{iF\langle n|\partial_\kappa\Phi\rangle}{\Delta_n}-\frac{\dot F\langle n|\partial_\kappa\Phi\rangle}{\Delta_n^2}.
$$

The unperturbed state carries the current $E_0'(\kappa)$, which averages to zero over a period of the twist. The additional, induced current is $2\,\mathrm{Re}\sum_n\Pi_{0n}c_n$, with $\Pi_{0n}=-\Delta_n\langle n|\partial_\kappa\Phi\rangle^*$ from (14). The first term of $c_n$ makes an imaginary product and drops out. The second gives

$$
\dot F\;2\sum_{n>0}\frac{|\langle n|\partial_\kappa\Phi\rangle|^2}{\Delta_n}
=\dot F\;2\sum_{n>0}\frac{|P_{n0}|^2}{\Delta_n^3}.
$$

This is the rate of change of an induced displacement $N\alpha F$. After averaging, with strengths $2|P_{n0}|^2/(N\Delta_n)$, we again find $\alpha=\langle1/E^2\rangle_f$.

For electron density $n_e$, $\varepsilon=1+4\pi n_e\alpha$. Here $\varepsilon$ is the electronic constant at clamped nuclei along the chosen principal axis. With the plasma frequency $\omega_p^2=4\pi n_e$, we have $\alpha=(\varepsilon-1)/\omega_p^2$, and the chain of Section 11 becomes

$$
\frac{\hbar^2}{2m}\frac{E_g(\varepsilon-1)}{(\hbar\omega_p)^2}\le\xi^2\le
\frac{\hbar^2}{2m}\frac{\sqrt{\varepsilon-1}}{\hbar\omega_p}\le\frac{\hbar^2}{2mE_g}.
\tag{17}
$$

For $N$ electrons in a volume $V$, the lower limit on $N\xi^2$ is $E_g(\varepsilon-1)V/8\pi$ in atomic units. It does not depend on how many electrons are counted.

### 17. Hafnium dioxide and silicon dioxide

The following inputs are rough typical values, and each oxide is treated as isotropic. For HfO$_2$: optical gap 6.0 eV, $\varepsilon=4.0$, and 35 Å$^3$ per formula unit. For SiO$_2$: 9.0 eV, 2.2 and 45 Å$^3$. The large static permittivity of HfO$_2$ includes moving ions and does not belong in (17).

For HfO$_2$ the gap bound is

$$
\xi^2\le\frac{3.8100}{6.0}=0.635\ \text{Å}^2,\qquad \xi\le0.80\ \text{Å}=0.080\ \text{nm}.
$$

Counting 16 valence electrons per formula unit gives $\hbar\omega_p=25.11$ eV, and (17) yields

$$
\frac{3.8100\times6.0\times3.0}{25.11^2}=0.109\ \text{Å}^2\le\xi^2\le\frac{3.8100\sqrt{3.0}}{25.11}=0.263\ \text{Å}^2 .
$$

For SiO$_2$ the gap bound is 0.423 Å$^2$, or $\xi\le0.065$ nm, and the limits are 0.084 and 0.188 Å$^2$. The two intervals overlap, so these inputs do not decide which oxide has the larger $\xi$. None of these limits is a computed value of $\xi^2$.

The valence count assumes that 16 electrons carry a strength of 16, which Section 15 shows need not hold. Limits from a partial count are estimates, not theorems, and they can fail outright. In the two-band crystal of Section 15, $N\xi^2=2\times0.503=1.006$ Å$^2$ per cell, of which the lower band supplies at most $0.0486\times0.6495=0.03$ Å$^2$; the upper band's part, over 0.97 Å$^2$, exceeds the one-electron gap bound of 0.6495 Å$^2$. Only the count of all electrons gives strict limits. For HfO$_2$ the upper limit on $N\xi^2$ from $\varepsilon$ is 4.21 Å$^2$ with 16 electrons, 5.76 Å$^2$ with the 4f shell added (30), and 9.86 Å$^2$ with all 88. The lower limit stays at 1.74 Å$^2$.

### 18. What a working gate oxide changes

Take HfO$_2$ at 400 K in a field of 5 MV/cm, with an assumed reduced mass $\mu=0.3\,m$ of electron and hole. This field is deliberately severe: it is near or above the breakdown field of many HfO$_2$ films, and the field effects below are smaller in normal operation. Percentages refer to the gap bound of 0.635 Å$^2$ unless stated otherwise.

**Heat.** An assumed narrowing of the gap by 0.2 eV raises the bound by 3.4 %. At finite temperature there are also free carriers, and the ground-state theorem no longer applies strictly. The estimate $2(2\pi mk_BT/h^2)^{3/2}e^{-E_g/2k_BT}$, with free masses, gives $6\times10^{-19}$ cm$^{-3}$, so carriers excited across the gap are negligible. Carriers supplied by defects or electrodes are not included in this estimate.

**Field.** A force $F$ smears the edge over the energy $F\ell$, where $\ell$ is set by $F\ell=\hbar^2/(2\mu\ell^2)$. This is 0.32 eV here. If the threshold fell by that amount, the bound would rise by 5.6 %. Strictly, a crystal in a field has no ground state, since electrons can tunnel between bands. For two bands $\pm\sqrt{(E_g/2)^2+(\hbar uk)^2}$ the reduced mass is $\mu=E_g/4u^2$, and the tunnelling exponent is

$$
2\int_{-E_g/2F}^{E_g/2F}\frac{\sqrt{(E_g/2)^2-F^2x^2}}{\hbar u}\,dx
=\frac{\pi E_g^2}{4\hbar uF}=\frac{\pi E_g^{3/2}\sqrt\mu}{2\hbar F}.
$$

The integral is half the area of an ellipse. The exponent is about 92, so band-to-band tunnelling is negligible in this model. Leakage through defects or from the electrodes is a separate matter.

**Excitons.** The optical gap lies below the transport gap by the exciton binding energy. With an assumed 0.3 eV, using the transport gap would give a bound 4.8 % below the correct one.

**Defects.** Deposited films contain defects that absorb below the edge. This breaks the assumption of a clean threshold most severely: absorption at 3 eV, taken literally as the optical gap, doubles the bound to 1.27 Å$^2$. Equation (11) gives a fairer measure. For $10^{20}$ defects per cm$^3$ with unit strength, $w=10^{-4}/(16/35)=2.2\times10^{-4}$, and the bound rises by $w(6.0/3.0-1)$, or 0.022 %.

**Relativity.** For a kinetic energy $T(\mathbf p)$ the double commutator is $\partial^2T/\partial p_x^2$. With $T=c^2(\gamma-1)$ and $\gamma=\sqrt{1+p^2/c^2}$,

$$
\frac{\partial^2T}{\partial p_x^2}=\frac1\gamma-\frac{p_x^2}{c^2\gamma^3}\le1 .
$$

The strength falls, so the bound survives in this model, in which $W$ stays local. A spin–orbit term linear in momentum adds nothing to the double commutator. Averaged over directions, the leading loss is $5p^2/6c^2$. Unscreened atomic shells put it at 2.2 % of the strength of all 88 electrons. This is an upper estimate: such shells overestimate the non-relativistic kinetic energy, by about half for Hf, and the leading term overstates the loss for the innermost electrons, whose momenta are not small compared with $c$.

The length $\xi$ measures the fluctuation of the electronic dipole. It is neither a tunnelling decay length nor a minimum film thickness, and a small value does not by itself promise low leakage. The numerical output follows.

## Computed results

```
hbar^2/2m: 3.8100 eV A^2
softening length of pair repulsion: 0.50 A
parabolic well, hbar omega: 30.0 eV
parabolic well, two electrons, xi^2: 0.1270 A^2
parabolic well, xi^2 over bound: 1.000000
double well: 35 x^4 -50 x^2 +5 x  (eV, x in A)
double well, lowest (dark) excitation: 3.526 eV
double well, optical gap: 11.275 eV
double well, xi^2: 0.2472 A^2
double well, gap bound: 0.3379 A^2
double well, lower limit from polarisability: 0.2198 A^2
double well, upper limit from polarisability: 0.2725 A^2
scissors shift: 10.0 eV
scissors case, xi^2 over bound: 1.3333
ring: length 2.0 A, potential harmonic 14 eV, interaction harmonic 4 eV
ring, strength sum at zero twist: 0.4716
ring, strength sum averaged over twists: 1.000000
ring, optical gap: 24.383 eV
ring, xi^2: 0.1272 A^2
ring, gap bound: 0.1563 A^2
crystal: period 2.5 A, Fourier terms 3.5 and 3.0 eV
crystal, 1 filled band(s), optical gap: 7.005 eV
crystal, 1 filled band(s), xi^2: 0.4255 A^2
crystal, 1 filled band(s), gap bound: 0.5439 A^2
crystal, 2 filled band(s), optical gap: 5.866 eV
crystal, 2 filled band(s), xi^2: 0.5028 A^2
crystal, 2 filled band(s), gap bound: 0.6495 A^2
upper filled band alone, strength per electron: 1.9514
HfO2 inputs: gap 6.0 eV, eps 4.0, volume 35 A^3, 16 electrons
HfO2 gap bound: xi^2 0.635 A^2, xi 0.797 A = 0.0797 nm
HfO2 plasma energy 25.11 eV; xi^2 between 0.109 and 0.263 A^2
SiO2 inputs: gap 9.0 eV, eps 2.2, volume 45 A^3, 16 electrons
SiO2 gap bound: xi^2 0.423 A^2, xi 0.651 A = 0.0651 nm
SiO2 plasma energy 22.14 eV; xi^2 between 0.084 and 0.188 A^2
HfO2, 16 electrons: N xi^2 from 1.74 to 4.21 A^2; gap bound 10.16 A^2
HfO2, 30 electrons: N xi^2 from 1.74 to 5.76 A^2; gap bound 19.05 A^2
HfO2, 88 electrons: N xi^2 from 1.74 to 9.86 A^2; gap bound 55.88 A^2
HfO2 use: 400 K, 5 MV/cm, reduced mass 0.3 m
thermal narrowing 0.200 eV: bound rises by 3.4 %
field smearing 0.317 eV: bound rises by 5.6 %
exciton binding 0.3 eV: transport gap gives a bound 4.8 % too low
interband tunnelling exponent: 91.6
thermal carriers (free mass): 6.1e-19 cm^-3
defects 1e+20 cm^-3 at 3 eV, unit strength: bound rises by 0.022 %
relativistic loss of strength, all electrons, at most about: 2.2 %
```
